# Exact and self-consistent Born propagators for one electron and one phonon: a numerical check

```python
"""
Result under test: an electron on one site coupled to a zero-temperature
Einstein phonon has the Green function
  G(z) = 1/(z - 1 g/(z-1 - 2 g/(z-2 - 3 g/(z-3 - ...))))     exact
  G(z) = 1/(z -   g/(z-1 -   g/(z-2 -   g/(z-3 - ...))))     SCBA
SCBA = self-consistent Born approximation, Sigma(z) = g G(z-1).
Symbols: z = (E - site energy)/(phonon energy), g = (M/phonon energy)^2,
M = coupling energy. Energies are in phonon quanta unless a unit is named.
"""
import math
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ai_zeros, iv, jv

mp.mp.dps = 30


def fraction(z, g, exact, depth=150):
    tail = 0
    for n in range(depth, 0, -1):
        tail = (n if exact else 1) * g / (z - n - tail)
    return 1 / (z - tail)


def chain(g, exact, size=160):
    """Line energies and eigenvectors of the phonon-number chain."""
    n = np.arange(1, size)
    hop = np.sqrt(g * n) if exact else np.full(size - 1, math.sqrt(g))
    return eigh_tridiagonal(np.arange(size, dtype=float), hop)


def displaced_sum(z, g, terms=60):
    return mp.exp(-g) * sum(g**n / mp.factorial(n) / (z + g - n)
                            for n in range(terms))


# Exact fraction against the displaced-oscillator sum
for g in (0.02, 1.0, 4.0):
    for z in (mp.mpc(0.4, 0.3), mp.mpc(-2.3, 0.1), mp.mpc(3.1, 0.2)):
        assert abs(fraction(z, g, True) - displaced_sum(z, mp.mpf(g))) < 1e-12

# SCBA fraction against its Bessel-function form
for g in (0.3, 1.0, 4.0):
    z, x = mp.mpc(0.4, 0.3), 2 * mp.sqrt(g)
    bessel_G = -mp.besselj(-z, x) / (mp.sqrt(g) * mp.besselj(-z - 1, x))
    assert abs(fraction(z, g, False) - bessel_G) < 1e-12

# SCBA self-energy in time: Sigma(t) = g exp(-it) G(t), then Dyson equation
energies, vectors = chain(1.0, False)
weights = vectors[0]**2
t = np.linspace(0, 60, 60001)
G_t = -1j * sum(w * np.exp(-1j * e * t)
                for e, w in zip(energies[:40], weights[:40]))
z = 0.4 + 0.5j
G_z = simpson(np.exp(1j * z * t) * G_t, x=t)
Sigma_z = simpson(np.exp(1j * z * t) * np.exp(-1j * t) * G_t, x=t)
assert abs(G_z - 1 / (z - Sigma_z)) < 1e-7


# Explicit diagrams: every pairing of the 2n vertices is one diagram of G
def pairings(vertices):
    if not vertices:
        yield []
        return
    first = vertices[0]
    for k in range(1, len(vertices)):
        rest = vertices[1:k] + vertices[k + 1:]
        for others in pairings(rest):
            yield [(first, vertices[k])] + others


def diagram(pairs, z):
    value = 1 / z
    for v in range(2 * len(pairs)):
        open_lines = sum(a <= v < b for a, b in pairs)
        value /= z - open_lines
    return value


def crosses(pairs):
    return any(a < c < b < d for a, b in pairs for c, d in pairs)


z = mp.mpc(0.3, 0.7)
taylor_exact = mp.taylor(lambda g: displaced_sum(z, g, 25), 0, 4)
taylor_scba = mp.taylor(lambda g: fraction(z, g, False, 12), 0, 4)
counts = []
for n in range(1, 5):
    diagrams = list(pairings(list(range(2 * n))))
    planar = [p for p in diagrams if not crosses(p)]
    assert abs(sum(diagram(p, z) for p in diagrams) - taylor_exact[n]) < 1e-8
    assert abs(sum(diagram(p, z) for p in planar) - taylor_scba[n]) < 1e-8
    assert len(diagrams) == math.prod(range(1, 2 * n, 2))
    assert len(planar) == math.comb(2 * n, n) // (n + 1)
    counts.append((len(diagrams), len(planar)))
nested, crossed = [(0, 3), (1, 2)], [(0, 2), (1, 3)]
assert crosses(crossed) and not crosses(nested)
fourth_order = 1 / ((z - 1)**2 * (z - 2))
for pairs in (nested, crossed):
    assert abs(diagram(pairs, z) * z**2 - fourth_order) < 1e-20

# Moments of the spectral function from the lines
g = 0.7
moments = {}
for exact in (True, False):
    e, v = chain(g, exact, 60)
    moments[exact] = [float(np.sum(v[0]**2 * e**k)) for k in range(5)]
assert np.allclose(moments[True][:4], [1, 0, g, g], atol=1e-9)
assert np.allclose(moments[False][:4], [1, 0, g, g], atol=1e-9)
assert abs(moments[True][4] - (g + 3 * g**2)) < 1e-8
assert abs(moments[False][4] - (g + 2 * g**2)) < 1e-8

# Weak coupling: ground level and first sidebands
g = 1e-3
e_exact, e_scba = chain(g, True, 40)[0], chain(g, False, 40)[0]
assert np.allclose(e_exact[:5], np.arange(5) - g, atol=1e-11)
assert abs((e_scba[0] + g) / (g**2 / 2) - 1) < 1e-2
assert abs((e_scba[1] - 1) / (-g**2 / 2) - 1) < 1e-2
assert abs(e_scba[2] - 2) < 0.01 * g**2

# Strong coupling: Airy law for the SCBA ground level
airy = -ai_zeros(1)[0][0]
airy_errors = []
for g in (1e2, 1e4):
    ground = chain(g, False, 600)[0][0]
    airy_errors.append(abs(ground - (-2 * g**0.5 - 1 + airy * g**(1 / 6))))
assert airy_errors[1] < airy_errors[0] < 0.06


def bessel_ground(g):
    """Lowest SCBA pole: largest order mu with J_mu(2 sqrt g) = 0."""
    x = 2 * math.sqrt(g)
    mu = x
    while jv(mu - 0.01, x) > 0:
        mu -= 0.01
    return -1 - brentq(lambda m: jv(m, x), mu - 0.01, mu)


# Worked example: a deep trap near a GaAs channel. g = 1 is illustrative;
# polar coupling alone gives about 0.1 to 0.6, depending on the state's shape.
quantum, g = 36.0, 1.0                       # meV, dimensionless
coupling = quantum * math.sqrt(g)
ee, ve = chain(g, True)
es, vs = chain(g, False)
we, ws = ve[0]**2, vs[0]**2
poisson = [math.exp(-g) * g**n / math.factorial(n) for n in range(12)]
assert np.allclose(we[:12], poisson, atol=1e-12)
assert np.allclose(ee[:12], np.arange(12) - g, atol=1e-9)
assert abs(es[0] - bessel_ground(g)) < 1e-9
nu, x = -mp.mpf(es[0]), 2 * mp.sqrt(g)
slope = mp.diff(lambda order: mp.besselj(order - 1, x), nu)
assert abs(mp.besselj(nu, x) / (mp.sqrt(g) * slope) - ws[0]) < 1e-8


def row(values, digits):
    return "  ".join(f"{v:.{digits}f}" for v in values)


print(f"phonon energy = {quantum:.1f} meV, g = {g:.2f}, M = {coupling:.1f} meV")
print("energies below are measured from the bare site level")
print("exact lines 0-3 (meV):", row(ee[:4] * quantum, 3))
print("SCBA  lines 0-3 (meV):", row(es[:4] * quantum, 3))
print("exact weights 0-3:", row(we[:4], 5))
print("SCBA  weights 0-3:", row(ws[:4], 5))
print("exact spacings (meV):", row(np.diff(ee[:4]) * quantum, 3))
print("SCBA  spacings (meV):", row(np.diff(es[:4]) * quantum, 3))
print(f"SCBA minus exact ground level = {(es[0] - ee[0]) * quantum:.3f} meV")
print(f"same error = {(es[0] - ee[0]) * quantum * 1e-3 * const.e:.3e} J")
for name, e, w in (("exact", ee, we), ("SCBA", es, ws)):
    fourth = np.sum(w[:60] * e[:60]**4) * quantum**4
    print(f"fourth moment, {name} = {fourth:.4e} meV^4")
for n, (total, planar) in enumerate(counts, 1):
    print(f"order M^{2*n}: all diagrams {total}, non-crossing {planar}")
print("g | exact, SCBA ground (meV) | g^2/2 error law (meV) | Z exact, SCBA")
for gs in (0.02, 0.1, 0.5, 1.0, 2.0, 4.0):
    a, va = chain(gs, True)
    b, vb = chain(gs, False)
    assert abs(b[0] - bessel_ground(gs)) < 1e-9
    print(f"{gs:.2f} | {a[0]*quantum:.4f}, {b[0]*quantum:.4f} | "
          f"{gs**2/2*quantum:.4f} | {va[0,0]**2:.5f}, {vb[0,0]**2:.5f}")
g_big = 100.0
big = chain(g_big, False, 600)[0][0]
big_law = -2 * g_big**0.5 - 1 + airy * g_big**(1 / 6)
print(f"first Airy zero (minus sign removed) = {airy:.5f}")
print(f"g = 100, SCBA ground: {big:.4f} quanta, Airy law {big_law:.4f}")

# Neglected: temperature
for T in (77.0, 300.0):
    ratio = math.exp(-quantum * 1e-3 * const.e / (const.k * T))
    N = ratio / (1 - ratio)
    m = np.arange(50)
    zero_line = np.sum((1 - ratio) * ratio**m * ve[m, m]**2)
    formula = math.exp(-g * (2*N + 1)) * iv(0, 2 * g * math.sqrt(N * (N + 1)))
    assert abs(zero_line - formula) < 1e-10
    print(f"T = {T:.0f} K: phonon number {N:.5f}, "
          f"zero-phonon weight {zero_line:.5f}")

# Neglected: spread of the phonon frequency, two modes sharing M^2 equally.
# They lie symmetrically about the mean, so the first-order shift cancels;
# an uneven spread moves the level more.
spread = 3.0                                 # meV
size = 16
number = np.diag(np.arange(size, dtype=float))
lower = np.diag(np.sqrt(np.arange(1, size)), 1)
unit, position = np.eye(size), lower + lower.T
w1, w2 = 1 - spread / quantum, 1 + spread / quantum
H = (np.kron(w1 * number + math.sqrt(g / 2) * position, unit)
     + np.kron(unit, w2 * number + math.sqrt(g / 2) * position))
two_mode = np.linalg.eigvalsh(H)[0]
assert abs(two_mode + g / 2 * (1 / w1 + 1 / w2)) < 1e-8
print(f"two modes at {quantum:.0f} -/+ {spread:.0f} meV: ground level moves by "
      f"{(two_mode - ee[0]) * quantum:.3f} meV")

# Neglected: tunnelling out of the site (WKB, depth as attempt energy).
# The depth is too large a prefactor for a short-range trap in 3D: there the
# field-ionization width is some 20 to 45 times smaller, and the contact width
# of a point-like trap about half as large.
depth, mass, distance, field = 300.0, 0.067, 5.0, 0.1  # meV, m_e, nm, MV/cm
depth_J = depth * 1e-3 * const.e
kappa = math.sqrt(2 * mass * const.m_e * depth_J) / const.hbar
width = depth * math.exp(-2 * kappa * distance * 1e-9)
force = const.e * field * 1e8
length = depth_J / force
exponent = quad(lambda u: 2 * kappa * math.sqrt(1 - u) * length, 0, 1)[0]
closed = (4 * math.sqrt(2 * mass * const.m_e) * depth_J**1.5
          / (3 * const.hbar * force))
assert abs(exponent / closed - 1) < 1e-7
print(f"trap depth = {depth:.0f} meV, mass = {mass:.3f} m_e, "
      f"kappa = {kappa*1e-9:.4f} 1/nm")
print(f"contact at {distance:.0f} nm: tunnel width, depth as prefactor: {width:.2f} meV")
print(f"field {field:.1f} MV/cm: barrier length {length*1e9:.1f} nm, "
      f"WKB exponent {exponent:.1f}")
print(f"field-ionization width, depth as prefactor: {depth*math.exp(-exponent):.1e} meV")
above = np.sum(we[(ee - ee[0]) * quantum > depth])
print(f"exact spectral weight above the band edge = {above:.2e}")

# Neglected: repulsion of a second electron
permittivity, radius = 13.0, 1.0             # relative, nm
repulsion = const.e / (4 * math.pi * const.epsilon_0 * permittivity
                       * radius * 1e-9) * 1e3
print(f"repulsion at {radius:.0f} nm, relative permittivity "
      f"{permittivity:.0f}: {repulsion:.0f} meV")
print("OK")
```

Output:

```
phonon energy = 36.0 meV, g = 1.00, M = 36.0 meV
energies below are measured from the bare site level
exact lines 0-3 (meV): -36.000  0.000  36.000  72.000
SCBA  lines 0-3 (meV): -26.863  28.416  70.598  107.858
exact weights 0-3: 0.36788  0.36788  0.18394  0.06131
SCBA  weights 0-3: 0.60373  0.29256  0.08913  0.01349
exact spacings (meV): 36.000  36.000  36.000
SCBA  spacings (meV): 55.279  42.183  37.260
SCBA minus exact ground level = 9.137 meV
same error = 1.464e-21 J
fourth moment, exact = 6.7185e+06 meV^4
fourth moment, SCBA = 5.0388e+06 meV^4
order M^2: all diagrams 1, non-crossing 1
order M^4: all diagrams 3, non-crossing 2
order M^6: all diagrams 15, non-crossing 5
order M^8: all diagrams 105, non-crossing 14
g | exact, SCBA ground (meV) | g^2/2 error law (meV) | Z exact, SCBA
0.02 | -0.7200, -0.7130 | 0.0072 | 0.98020, 0.98067
0.10 | -3.6000, -3.4383 | 0.1800 | 0.90484, 0.91459
0.50 | -18.0000, -15.0368 | 4.5000 | 0.60653, 0.72228
1.00 | -36.0000, -26.8630 | 18.0000 | 0.36788, 0.60373
2.00 | -72.0000, -46.1672 | 72.0000 | 0.13534, 0.48352
4.00 | -144.0000, -76.5175 | 288.0000 | 0.01832, 0.37464
first Airy zero (minus sign removed) = 2.33811
g = 100, SCBA ground: -16.0051 quanta, Airy law -15.9627
T = 77 K: phonon number 0.00442, zero-phonon weight 0.36626
T = 300 K: phonon number 0.33057, zero-phonon weight 0.28311
two modes at 36 -/+ 3 meV: ground level moves by -0.252 meV
trap depth = 300 meV, mass = 0.067 m_e, kappa = 0.7263 1/nm
contact at 5 nm: tunnel width, depth as prefactor: 0.21 meV
field 0.1 MV/cm: barrier length 30.0 nm, WKB exponent 29.1
field-ionization width, depth as prefactor: 7.2e-11 meV
exact spectral weight above the band edge = 1.13e-06
repulsion at 1 nm, relative permittivity 13: 111 meV
OK
```
